# Why the Gaunt interaction misses only orbit-orbit coupling at order c⁻²: a program that tests the result

```python
"""Breit-Pauli reduction of the Gaunt and gauge parts of the Breit operator.

Atomic units, r = r1 - r2.
  Gaunt = -alpha1.alpha2/r
  gauge = (1/2)[alpha1.alpha2/r - (alpha1.r)(alpha2.r)/r^3]
Result under test: between positive-energy states, at order c^-2,
  gauge -> (1/(8 c^2)) [p1^2, [p2^2, r]]   (no spin),
so Gaunt has all spin-other-orbit and spin-spin coupling of the Breit
operator, but an incomplete orbit-orbit term.
Example: Li 1s2 2s, restricted open-shell Hartree-Fock, s Gaussians.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad
from scipy.linalg import eigh
from pyscf import gto, scf

C = 1.0 / const.fine_structure
EV = const.physical_constants["Hartree energy in eV"][0]
ANG = const.physical_constants["Bohr radius"][0] * 1e10


# ---------- operator identities on a general two-electron spinor ----------
def operator_identities():
    """Largest deviations for r != 0, all operators multiplied by c^2."""
    R = [sp.symbols("x1 y1 z1", real=True), sp.symbols("x2 y2 z2", real=True)]
    (x1, y1, z1), (x2, y2, z2) = R
    d = [R[0][i] - R[1][i] for i in range(3)]
    r = sp.sqrt(sum(q**2 for q in d))
    pauli = [sp.Matrix([[0, 1], [1, 0]]),
             sp.Matrix([[0, -sp.I], [sp.I, 0]]),
             sp.Matrix([[1, 0], [0, -1]])]
    one = sp.eye(2)
    kron = sp.kronecker_product
    S = [[kron(m, one) for m in pauli], [kron(one, m) for m in pauli]]
    psi = sp.Matrix([x1**2 * y2 + z1, x2 * y1 * z2,
                     y1**2 * z2**2 + x1, 1 + z1 * x2**2])
    zero = sp.zeros(4, 1)

    def p(e, i, f):
        return -sp.I * f.diff(R[e][i])

    def sig_p(e, f):
        return sum((S[e][i] * p(e, i, f) for i in range(3)), zero)

    def p_squared(e, f):
        return sum((p(e, i, p(e, i, f)) for i in range(3)), zero)

    def reduce_odd(M):
        """(1/4){sigma1.p1,{sigma2.p2,M}} applied to psi."""
        a, b = sig_p(0, psi), sig_p(1, psi)
        return (sig_p(0, sig_p(1, M * psi)) + sig_p(0, M * b)
                + sig_p(1, M * a) + M * sig_p(0, b)) / 4

    dot = sum((S[0][i] * S[1][i] for i in range(3)), sp.zeros(4))
    s1r = sum((S[0][i] * d[i] for i in range(3)), sp.zeros(4))
    s2r = sum((S[1][i] * d[i] for i in range(3)), sp.zeros(4))
    gauge_def = reduce_odd((dot / r - s1r * s2r / r**3) / 2)
    gaunt_def = reduce_odd(-dot / r)

    k1, k2 = p_squared(0, psi), p_squared(1, psi)
    gauge_red = (p_squared(0, p_squared(1, r * psi)) - p_squared(0, r * k2)
                 - p_squared(1, r * k1) + r * p_squared(0, k2)) / 8

    orbit = zero
    for i in range(3):
        orbit -= (p(0, i, p(1, i, psi) / r) + p(1, i, p(0, i, psi) / r)) / 2
    other = zero
    for i in range(3):
        j, k = (i + 1) % 3, (i + 2) % 3
        cross2 = d[j] * p(1, k, psi) - d[k] * p(1, j, psi)
        cross1 = d[j] * p(0, k, psi) - d[k] * p(0, j, psi)
        other += (S[0][i] * cross2 - S[1][i] * cross1) / (2 * r**3)
    spin = (dot / r**3 - 3 * s1r * s2r / r**5) * psi / 4
    breit_orbit = zero
    for i in range(3):
        breit_orbit -= p(0, i, p(1, i, psi)) / (2 * r)
        for j in range(3):
            breit_orbit -= d[i] * d[j] * p(0, i, p(1, j, psi)) / (2 * r**3)

    point = (0.7, -0.4, 1.1, -0.5, 0.9, 0.3)

    def value(expr):
        f = sp.lambdify(R[0] + R[1], list(expr), "numpy")
        return np.array(f(*point), dtype=complex)

    gd, gr = value(gauge_def), value(gauge_red)
    nd, oo = value(gaunt_def), value(orbit)
    so, ss, bo = value(other), value(spin), value(breit_orbit)
    assert min(np.abs(v).max() for v in (gr, oo, so, ss, bo)) > 1e-3
    return (np.abs(gd - gr).max(), np.abs(nd - oo - so - ss).max(),
            np.abs(oo + gr - bo).max())


dev_gauge, dev_gaunt, dev_orbit = operator_identities()
assert max(dev_gauge, dev_gaunt, dev_orbit) < 1e-10

# ---------- momentum-space energies with explicit small components --------
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)


def magnetic_energies(exps, orbitals, c):
    """Gaunt and gauge energies of a determinant of s-type spinors.

    Each orbital is (large, small, spin); the small component is
    sigma.p/(2c) acting on the Gaussian sum with coefficients 'small'.
    """
    t = np.linspace(np.log(1e-4), np.log(3e3), 600)
    k = np.exp(t)
    radial_w = k * (t[1] - t[0]) / (2 * np.pi**2)
    u, wu = np.polynomial.legendre.leggauss(4)
    phi = np.arange(8) * 2 * np.pi / 8
    uu, ph = [q.ravel() for q in np.meshgrid(u, phi, indexing="ij")]
    ang_w = np.repeat(wu, 8) * 2 * np.pi / 8
    st = np.sqrt(1 - uu**2)
    n = np.stack([st * np.cos(ph), st * np.sin(ph), uu], axis=1)
    sn = np.einsum("ai,ist->ast", n, PAULI)
    left = np.einsum("ast,itu->aisu", sn, PAULI)
    right = np.einsum("ist,atu->aisu", PAULI, sn)
    P = exps[:, None] + exps[None, :]
    table = ((exps[:, None] / P * (np.pi / P)**1.5)[:, :, None] * k
             * np.exp(-k**2 / (4 * P[:, :, None])))

    def current(a, b):
        g_bra = np.einsum("m,n,mnk->k", a[1], b[0], table, optimize=True)
        g_ket = np.einsum("m,n,mnk->k", b[1], a[0], table, optimize=True)
        return (g_bra[:, None, None] * left[None, :, :, a[2], b[2]]
                - g_ket[:, None, None] * right[None, :, :, a[2], b[2]]) / (2*c)

    m = len(orbitals)
    J = [[current(a, b) for b in orbitals] for a in orbitals]
    w = radial_w[:, None] * ang_w[None, :]
    gaunt = gauge = 0.0
    for a in range(m):
        for b in range(m):
            # reversing k changes the sign of every current
            for sign, X, Y in ((-1, J[a][a], J[b][b]), (1, J[a][b], J[b][a])):
                full = np.sum(X * Y, axis=2)
                longi = np.sum(X * n, axis=2) * np.sum(Y * n, axis=2)
                gaunt -= 0.5 * sign * np.sum(w * full)
                gauge += 0.5 * sign * np.sum(w * longi)
    assert abs(gaunt.imag) + abs(gauge.imag) < 1e-12
    return gaunt.real, gauge.real


# ---------- Li orbitals and position-space reduced formulas ---------------
def lithium(smallest, ratio, count):
    basis = [[0, [smallest * ratio**i, 1.0]] for i in range(count)]
    mol = gto.M(atom="Li 0 0 0", basis={"Li": basis}, spin=1, verbose=0)
    mf = scf.ROHF(mol)
    mf.conv_tol = 1e-12
    energy = mf.kernel()
    assert mf.converged
    exps = np.array([mol.bas_exp(i)[0] for i in range(mol.nbas)])
    norm = (2 * exps / np.pi)**0.75
    core = mf.mo_coeff[:, mf.mo_occ == 2][:, 0] * norm
    valence = mf.mo_coeff[:, mf.mo_occ == 1][:, 0] * norm
    return energy, exps, core, valence


def reduced_energies(exps, a, b):
    """Order c^-2 quantities multiplied by c^2, from radial integrals."""
    t = np.linspace(np.log(1e-6), np.log(80.0), 40001)
    r = np.exp(t)
    G = np.exp(-exps[:, None] * r**2)
    dG = -2 * exps[:, None] * r * G
    LG = (4 * exps[:, None]**2 * r**2 - 6 * exps[:, None]) * G
    fa, fb, da, db, la, lb = a @ G, b @ G, a @ dG, b @ dG, a @ LG, b @ LG

    def integral(f):
        return np.trapezoid(f * r, t) if hasattr(np, "trapezoid") \
            else np.trapz(f * r, t)

    def running(f):
        return cumulative_trapezoid(f * r, t, initial=0)

    W = fa * db - fb * da
    tau = fa * lb - fb * la
    gaunt = (16 * np.pi**2 / 3) / 4 * 2 * integral(W * running(W * r**3))
    inner = r * running(r**2 * tau) + running(r**4 * tau) / (3 * r)
    gauge = 16 * np.pi**2 / 8 * 2 * integral(r**2 * tau * inner)
    chi = np.zeros_like(r)
    for i, ei in enumerate(exps):
        chi += a[i] * G[i] * ((b * (exps - ei) / (exps + ei)) @ G)
    shell = 4 * np.pi * r**2
    chi2 = integral(shell * chi**2)
    contact = integral(shell * (fa**2 + fb**2) * fa**2)
    norms = [integral(shell * f**2) for f in (fa, fb)]
    radii = [integral(shell * r * f**2) for f in (fa, fb)]
    return gaunt, gauge, chi2, contact, norms, radii


SMALLEST, RATIO, COUNT = 0.02, 2.6, 13
e_li, exps, core, valence = lithium(SMALLEST, RATIO, COUNT)
red_gaunt, red_gauge, chi2, contact, norms, radii = \
    reduced_energies(exps, core, valence)
assert max(abs(q - 1) for q in norms) < 1e-6
oo_gaunt, oo_gauge = red_gaunt / C**2, red_gauge / C**2
ss_contact = 2 * np.pi * contact / C**2
assert abs(red_gaunt / (np.pi * chi2) - 1) < 1e-4
assert abs(red_gauge / (-np.pi * chi2) - 1) < 1e-4

orbs = [(core, core, 0), (core, core, 1), (valence, valence, 0)]
def_gaunt, def_gauge = magnetic_energies(exps, orbs, C)
assert abs(def_gaunt / (ss_contact + oo_gaunt) - 1) < 1e-5
assert abs(def_gauge / oo_gauge - 1) < 1e-4
assert abs((def_gaunt + def_gauge) / ss_contact - 1) < 1e-5

# a second, denser basis must give the same physics
e_big, exps_b, core_b, valence_b = lithium(0.02, 2.2, 16)
_, _, chi2_b, contact_b, _, _ = reduced_energies(exps_b, core_b, valence_b)
change_chi2, change_contact = chi2_b / chi2 - 1, contact_b / contact - 1
assert abs(e_big - e_li) < 1e-3
assert abs(change_chi2) < 5e-3 and abs(change_contact) < 5e-3


# ---------- order in c from Dirac orbitals of a bare nucleus --------------
def bare_nucleus_orbitals(exps, Z, c=None):
    """1s and 2s spinors, spin up; c=None gives the leading-order spinors."""
    N = (2 * exps / np.pi)**0.75
    NN = np.outer(N, N)
    P = exps[:, None] + exps[None, :]
    prod = np.outer(exps, exps)
    S = NN * (np.pi / P)**1.5
    T = 3 * prod / P * S
    V = -NN * Z * 2 * np.pi / P
    if c is None:
        v = eigh(T + V, S)[1]
        return [(v[:, i] * N, v[:, i] * N, 0) for i in (0, 1)]
    W = -NN * 8 * np.pi * prod * Z / P**2
    H = np.block([[V, T], [T, W / (4 * c**2) - T]])
    O = np.block([[S, 0 * S], [0 * S, T / (2 * c**2)]])
    v = eigh(H, O)[1]
    n = len(exps)
    return [(v[:n, n + i] * N, v[n:, n + i] * N, 0) for i in (0, 1)]


Z = 3
limit = magnetic_energies(exps, bare_nucleus_orbitals(exps, Z), 1.0)[1]
deviations = []
for factor in (1, 2, 4):
    c = factor * C
    full = magnetic_energies(exps, bare_nucleus_orbitals(exps, Z, c), c)[1]
    deviations.append(c**2 * full / limit - 1)
    assert abs(deviations[-1]) < 2 * (Z / c)**2

# ---------- contrast: s and p oscillator orbitals of equal width ----------
# a = exp(-r^2/2), b = z exp(-r^2/2): W = exp(-r^2) e_z, div W = -2z exp(-r^2).
# The separation r has unit variance per component, the midpoint 1/4.


def separation_mean(f):
    weight = np.sqrt(2 / np.pi)
    return quad(lambda q: weight * q**2 * np.exp(-q**2 / 2) * f(q), 0, 30)[0]


sp_gaunt = np.pi**3 / 4 * separation_mean(lambda q: 1 / q)
z1z2r = separation_mean(lambda q: q * (0.25 - q**2 / 12))
sp_gauge = np.pi**3 / 8 * 4 * z1z2r
sp_ratio = sp_gauge / sp_gaunt
longitudinal_share = quad(lambda u: u**2, -1, 1)[0] / 2
assert abs(sp_ratio + longitudinal_share) < 1e-8

# ---------- output --------------------------------------------------------
print(f"speed of light c = {C:.6f} a.u.")
print(f"operator identity, gauge: max deviation = {dev_gauge:.1e} a.u.")
print(f"operator identity, Gaunt: max deviation = {dev_gaunt:.1e} a.u.")
print(f"operator identity, full orbit-orbit: max dev. = {dev_orbit:.1e} a.u.")
print(f"Li basis: {COUNT} s Gaussians, exponent ratio = {RATIO}")
print(f"Li basis: smallest exponent = {SMALLEST / ANG**2:.5f} angstrom^-2")
print(f"Li ROHF total energy = {e_li * EV:.4f} eV")
print(f"Li ROHF total energy = {e_li:.6f} hartree")
print(f"mean radius 1s = {radii[0] * ANG:.4f} angstrom")
print(f"mean radius 2s = {radii[1] * ANG:.4f} angstrom")
print(f"integral of chi^2 = {chi2 / ANG**3:.5f} angstrom^-3")
print(f"integral of rho_up*rho_down = {contact / ANG**3:.4f} angstrom^-3")
print(f"prefactor pi/c^2 = {np.pi / C**2 * EV * ANG**3:.5e} eV angstrom^3")
print(f"Gaunt orbit-orbit energy = {oo_gaunt * EV:.5e} eV")
print(f"Gaunt orbit-orbit energy = {oo_gaunt:.5e} hartree")
print(f"gauge energy, double commutator = {oo_gauge * EV:.5e} eV")
print(f"gauge energy, double commutator = {oo_gauge:.5e} hartree")
print(f"contact spin-spin energy = {ss_contact * EV:.5e} eV")
print(f"contact spin-spin energy = {ss_contact:.5e} hartree")
print(f"total Gaunt, four-component form = {def_gaunt * EV:.5e} eV")
print(f"total gauge, four-component form = {def_gauge * EV:.5e} eV")
print(f"total Breit, four-component form = {(def_gaunt+def_gauge)*EV:.5e} eV")
print(f"Gaunt excess over Breit = {100 * oo_gaunt / ss_contact:.3f} percent")
print(f"denser basis: change of chi^2 integral = {100*change_chi2:.4f} percent")
print(f"denser basis: change of contact = {100*change_contact:.4f} percent")
for factor, dev in zip((1, 2, 4), deviations):
    print(f"Z=3 Dirac 1s2s, {factor} x c: rel. deviation of gauge = {dev:.3e}")
print(f"s-p oscillator pair: gauge/Gaunt orbit-orbit = {sp_ratio:.6f}")
print("tests ok")
```

Printed output:

```
speed of light c = 137.035999 a.u.
operator identity, gauge: max deviation = 1.3e-16 a.u.
operator identity, Gaunt: max deviation = 7.5e-17 a.u.
operator identity, full orbit-orbit: max dev. = 1.1e-16 a.u.
Li basis: 13 s Gaussians, exponent ratio = 2.6
Li basis: smallest exponent = 0.07142 angstrom^-2
Li ROHF total energy = -202.2515 eV
Li ROHF total energy = -7.432607 hartree
mean radius 1s = 0.3033 angstrom
mean radius 2s = 2.0507 angstrom
integral of chi^2 = 0.02067 angstrom^-3
integral of rho_up*rho_down = 5.2924 angstrom^-3
prefactor pi/c^2 = 6.74582e-04 eV angstrom^3
Gaunt orbit-orbit energy = 1.39446e-05 eV
Gaunt orbit-orbit energy = 5.12456e-07 hartree
gauge energy, double commutator = -1.39446e-05 eV
gauge energy, double commutator = -5.12456e-07 hartree
contact spin-spin energy = 7.14026e-03 eV
contact spin-spin energy = 2.62400e-04 hartree
total Gaunt, four-component form = 7.15420e-03 eV
total gauge, four-component form = -1.39446e-05 eV
total Breit, four-component form = 7.14026e-03 eV
Gaunt excess over Breit = 0.195 percent
denser basis: change of chi^2 integral = -0.0162 percent
denser basis: change of contact = 0.0026 percent
Z=3 Dirac 1s2s, 1 x c: rel. deviation of gauge = 3.294e-04
Z=3 Dirac 1s2s, 2 x c: rel. deviation of gauge = 8.234e-05
Z=3 Dirac 1s2s, 4 x c: rel. deviation of gauge = 2.058e-05
s-p oscillator pair: gauge/Gaunt orbit-orbit = -0.333333
tests ok
```
